**Dirac virial theorem and component norms: numerical tests**

For an electron bound by a point charge, $V=-\zeta\hbar c/r$ with $\zeta=Z\alpha$, the program tests $E=mc^2\langle\beta\rangle$ and the norms $N_{L,S}=(1\pm E/mc^2)/2$ of the large and small components. It asserts the spinor identity behind the radial equations by differentiation at a sample point, and the local virial identity for an arbitrary central potential by symbolic algebra. Norms and virial averages are computed by quadrature over explicit radial functions and, for $\kappa=-1$ and $-2$, also by diagonalization in a Laguerre basis. Outward integration confirms selected eigenvalues and the absence of a bound state at the $N=0$ energy for $\kappa=1$ and $2$, where $N$ is the degree of the radial polynomial. At $Z=80$ the output gives a 1s small-component norm of 0.0940, and equal norms for $2s_{1/2}$ and $2p_{1/2}$. For a screened potential the program asserts that $E-mc^2\langle\beta\rangle$ equals $\langle V+rV'\rangle$, which the output gives as 0.0748 $mc^2$.

## Verification by program

```python
# Result under test: for a Dirac electron bound by V = -zeta/r (zeta = Z*alpha),
#   E = <beta>,  N_L = (1+E)/2,  N_S = (1-E)/2,  <alpha.p> = -<V>,
# and for any central V:  E = <beta> + <V + r V'>.
# Units hbar = m = c = 1 (energy in mc^2, length in hbar/mc).
# P, Q: large and small radial functions; kappa: angular quantum number;
# gamma = sqrt(kappa^2 - zeta^2); N: degree of the radial polynomial;
# n = N + |kappa|; lam = sqrt(1 - E^2): decay constant.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.special import roots_genlaguerre, eval_genlaguerre, gammaln

ALPHA = constants.fine_structure
MC2_KEV = 1e3 * constants.physical_constants[
    "electron mass energy equivalent in MeV"][0]


def gamma_of(zeta, kappa):
    return np.sqrt(kappa**2 - zeta**2)


def energy_formula(zeta, kappa, N):
    return 1 / np.sqrt(1 + (zeta / (N + gamma_of(zeta, kappa)))**2)


# ---- spinor identity: sigma.p f Omega_k = i (f' + (1+k) f/r) Omega_-k ----
def check_spinor_identity():
    x, y, z = sp.symbols("x y z", real=True)
    s = sp.symbols("s", positive=True)
    radius = sp.sqrt(x**2 + y**2 + z**2)
    pauli = [sp.Matrix([[0, 1], [1, 0]]),
             sp.Matrix([[0, -sp.I], [sp.I, 0]]),
             sp.Matrix([[1, 0], [0, -1]])]
    sigma_r = (pauli[0] * x + pauli[1] * y + pauli[2] * z) / radius
    f = s**sp.Rational(3, 5) * sp.exp(-s)
    point = {x: 0.3, y: -0.7, z: 0.5}
    starts = {-1: sp.Matrix([1, 0]),
              -2: sp.Matrix([(x + sp.I * y) / radius, 0])}
    for kneg, omega_neg in starts.items():
        omega = {kneg: omega_neg, -kneg: -sigma_r * omega_neg}
        for k in (kneg, -kneg):
            spinor = f.subs(s, radius) * omega[k]
            left = sp.zeros(2, 1)
            for mat, q in zip(pauli, (x, y, z)):
                left += -sp.I * mat * spinor.diff(q)
            radial = (f.diff(s) + (1 + k) * f / s).subs(s, radius)
            right = sp.I * radial * omega[-k]
            for i in range(2):
                gap = complex(sp.N((left[i] - right[i]).subs(point)))
                assert abs(gap) < 1e-11


# ---- local virial identity for an arbitrary central potential ----
def check_local_identity():
    r, m, E, k = sp.symbols("r m E kappa")
    P, Q, V = [sp.Function(name)(r) for name in ("P", "Q", "V")]
    A, B = E - V - m, E - V + m
    slopes = {P.diff(r): -k * P / r + B * Q, Q.diff(r): k * Q / r - A * P}
    F = r * (A * P**2 + B * Q**2) - 2 * k * P * Q
    derived = F.diff(r).subs(slopes)
    claimed = ((E - V - r * V.diff(r)) * (P**2 + Q**2)
               - m * (P**2 - Q**2))
    assert sp.simplify(sp.expand(derived - claimed)) == 0


# ---- power series of the regular solution from the coupled equations ----
def series(zeta, kappa, E, degree):
    g = gamma_of(zeta, kappa)
    lam = np.sqrt((1 - E) * (1 + E))
    coef = [np.array([zeta, kappa + g])]
    for k in range(1, degree + 1):
        a, b = coef[-1]
        matrix = np.array([[g + k + kappa, -zeta], [zeta, g + k - kappa]])
        source = np.array([lam * a + (1 + E) * b, lam * b + (1 - E) * a])
        coef.append(np.linalg.solve(matrix, source))
    return np.array(coef)


def check_closed_recursion(zeta):
    E = 0.7                      # a trial energy that is not an eigenvalue
    lam = np.sqrt(1 - E**2)
    for kappa in (-2, -1, 1, 2):
        g = gamma_of(zeta, kappa)
        coef = series(zeta, kappa, E, 8)
        t = coef[0, 0] / (lam * zeta + (1 + E) * (g - kappa))
        for k in range(9):
            if k:
                t *= 2 * (lam * (g + k - 1) - zeta * E) / (k * (k + 2 * g))
            Y = lam * zeta + (1 + E) * (g + k - kappa)
            X = lam * (g + k + kappa) - (1 + E) * zeta
            assert np.allclose(coef[k], [t * Y, t * X], rtol=1e-9, atol=1e-13)


# ---- averages by quadrature over the explicit radial functions ----
def averages(zeta, kappa, N):
    E = energy_formula(zeta, kappa, N)
    g = gamma_of(zeta, kappa)
    lam = np.sqrt((1 - E) * (1 + E))
    coef = series(zeta, kappa, E, N)
    a, b = coef[-1]
    assert abs(lam * a + (1 + E) * b) < 1e-9 * abs(lam * a)  # series ends
    x, w = roots_genlaguerre(20, 2 * g - 1)
    r = x / (2 * lam)
    p_poly = np.polynomial.Polynomial(coef[:, 0])
    q_poly = np.polynomial.Polynomial(coef[:, 1])
    p, q = p_poly(r), q_poly(r)
    # r times the radial derivatives, common factor r^gamma exp(-lam r) removed
    rdp = (g - lam * r) * p + r * p_poly.deriv()(r)
    rdq = (g - lam * r) * q + r * q_poly.deriv()(r)
    res1 = rdp + kappa * p - (r * (E + 1) + zeta) * q
    res2 = rdq - kappa * q + (r * (E - 1) + zeta) * p
    size = np.max(np.abs(r * p)) + np.max(np.abs(p))
    assert max(np.max(np.abs(res1)), np.max(np.abs(res2))) < 1e-10 * size
    norm = np.sum(w * r * (p**2 + q**2))
    large = np.sum(w * r * p**2) / norm
    small = np.sum(w * r * q**2) / norm
    pot = -zeta * np.sum(w * (p**2 + q**2)) / norm
    kin = np.sum(w * (-p * (rdq - kappa * q) + q * (rdp + kappa * p))) / norm
    assert abs(large - small - E) < 1e-10
    assert abs(small - (1 - E) / 2) < 1e-10
    assert abs(kin + pot) < 1e-10
    return E, large, small, kin, pot


# ---- outward integration: P far out changes sign across an eigenvalue ----
def far_value(zeta, kappa, E):
    lam = np.sqrt(1 - E**2)

    def slopes(r, u):
        return [-kappa * u[0] / r + (E + 1 + zeta / r) * u[1],
                kappa * u[1] / r - (E - 1 + zeta / r) * u[0]]
    start = [zeta, kappa + gamma_of(zeta, kappa)]
    sol = solve_ivp(slopes, (1e-6, 25 / lam), start, method="DOP853",
                    rtol=1e-9, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


def is_eigenvalue(zeta, kappa, E, step=1e-4):
    return (far_value(zeta, kappa, E - step)
            * far_value(zeta, kappa, E + step)) < 0


# ---- diagonalization for V = -zeta exp(-mu r)/r in a Laguerre basis ----
def diagonalize(zeta, kappa, mu, count, size=40, scale=0.35):
    g = gamma_of(zeta, kappa)
    x, w = roots_genlaguerre(100, 2 * g - 1)
    idx = np.arange(size)
    norm = np.exp(0.5 * (gammaln(idx + 2 * g + 1) - gammaln(idx + 1)))
    f = np.array([eval_genlaguerre(int(k), 2 * g, x) for k in idx])
    low = np.array([eval_genlaguerre(int(k) - 1, 2 * g + 1, x) if k > 0
                    else np.zeros_like(x) for k in idx])
    f, low = f / norm[:, None], low / norm[:, None]
    xdf = (g - x / 2) * f - x * low
    damping = np.exp(-mu * x / (2 * scale))
    deriv = 2 * scale * (f * w) @ xdf.T
    inv_r = 2 * scale * (f * w) @ f.T
    pot = -2 * scale * zeta * (f * w * damping) @ f.T
    extra = zeta * mu * (f * w * x * damping) @ f.T      # V + r V'
    off = -deriv + kappa * inv_r
    zero = np.zeros_like(off)
    kinetic = np.block([[zero, off], [off.T, zero]])
    potential = np.kron(np.eye(2), pot)
    virial_extra = np.kron(np.eye(2), extra)
    beta = np.diag(np.repeat([1.0, -1.0], size))
    values, vectors = np.linalg.eigh(kinetic + potential + beta)
    found = []
    for j in np.where(values > 0)[0][:count]:  # bound levels here have E > 0
        v = vectors[:, j]
        found.append((values[j], v @ beta @ v, v @ kinetic @ v,
                      v @ potential @ v, v @ virial_extra @ v))
    return found


check_spinor_identity()
check_local_identity()
Z = 80
zeta = Z * ALPHA
check_closed_recursion(zeta)

# bound levels located by integration, and the missing N = 0, kappa > 0 state
for kappa, N in ((-1, 0), (-1, 1), (1, 1), (-2, 0), (2, 1)):
    assert is_eigenvalue(zeta, kappa, energy_formula(zeta, kappa, N))
for kappa in (1, 2):
    assert not is_eigenvalue(zeta, kappa, energy_formula(zeta, kappa, 0))

# energies, norms and virial balance with no use of the explicit functions
for kappa in (-1, -2):
    for N, (E, beta, kin, pot, _) in enumerate(diagonalize(zeta, kappa, 0, 3)):
        assert abs(E - energy_formula(zeta, kappa, N)) < 1e-9
        assert abs(beta - E) < 1e-8
        assert abs(kin + pot) < 1e-8

# screened potential: the Coulomb law fails by exactly <V + r V'>
MU = 0.2
E_s, beta_s, kin_s, pot_s, extra_s = diagonalize(zeta, -1, MU, 1)[0]
assert E_s < 1
assert abs(E_s - beta_s - extra_s) < 1e-8
assert abs(E_s - beta_s) > 0.01

# weak-field expansion of the small norm, using quadrature norms at Z = 5
weak = 5 * ALPHA
for kappa, N in ((-1, 0), (-1, 1), (1, 1), (-2, 0)):
    n = N + abs(kappa)
    small = averages(weak, kappa, N)[2]
    slope = (small * 4 * n**2 / weak**2 - 1) / weak**2
    # remaining error is of order zeta^2, about 1e-3
    assert abs(slope - (n / abs(kappa) - 0.75) / n**2) < 2e-3

print(f"fine-structure constant = {ALPHA:.9f}")
print(f"electron rest energy mc^2 = {MC2_KEV:.4f} keV")
print(f"Z = {Z}, zeta = Z*alpha = {zeta:.6f}")
for k in (1, 2, 3):
    print(f"gamma for |kappa| = {k}: {gamma_of(zeta, k):.6f}")
print("Levels at Z = 80 (E, <c alpha.p>, <V> in mc^2; binding in keV)")
LEVELS = (("1s1/2", -1, 0), ("2s1/2", -1, 1), ("2p1/2", 1, 1),
          ("2p3/2", -2, 0), ("3s1/2", -1, 2), ("3d5/2", -3, 0))
for name, kappa, N in LEVELS:
    E, large, small, kin, pot = averages(zeta, kappa, N)
    assert 0 < small < 0.5
    print(f"{name}: kappa = {kappa}, N = {N}, E = {E:.6f}, "
          f"binding = {(1 - E) * MC2_KEV:.3f} keV")
    print(f"   quadrature: N_L = {large:.6f}, N_S = {small:.6f}, "
          f"<c alpha.p> = {kin:.6f}, <V> = {pot:.6f}")
    print(f"   from energy: N_L = {(1 + E) / 2:.6f}, "
          f"N_S = {(1 - E) / 2:.6f}")
print("1s small norm against nuclear charge (N_S by quadrature)")
for charge in (1, 20, 40, 60, 80, 100):
    z1 = charge * ALPHA
    E, large, small, kin, pot = averages(z1, -1, 0)
    print(f"Z = {charge}: E = {E:.8f} mc^2, N_S = {small:.5e}, "
          f"zeta^2/4 = {z1**2 / 4:.5e}, ratio = {small / (z1**2 / 4):.5f}")
print(f"Screened 1s, Z = {Z}, mu = {MU} mc/hbar (energies in mc^2)")
print(f"   E = {E_s:.6f}, <beta> = {beta_s:.6f}, "
      f"<V + r V'> = {extra_s:.6f}")
print(f"   E - <beta> = {E_s - beta_s:.6f}")
print(f"   true N_S = {(1 - beta_s) / 2:.6f}, "
      f"Coulomb rule would give {(1 - E_s) / 2:.6f}")
print("no test failed")
```

It prints:

```
fine-structure constant = 0.007297353
electron rest energy mc^2 = 510.9990 keV
Z = 80, zeta = Z*alpha = 0.583788
gamma for |kappa| = 1: 0.811906
gamma for |kappa| = 2: 1.912901
gamma for |kappa| = 3: 2.942650
Levels at Z = 80 (E, <c alpha.p>, <V> in mc^2; binding in keV)
1s1/2: kappa = -1, N = 0, E = 0.811906, binding = 96.116 keV
   quadrature: N_L = 0.905953, N_S = 0.094047, <c alpha.p> = 0.419764, <V> = -0.419764
   from energy: N_L = 0.905953, N_S = 0.094047
2s1/2: kappa = -1, N = 1, E = 0.951816, binding = 24.622 keV
   quadrature: N_L = 0.975908, N_S = 0.024092, <c alpha.p> = 0.110253, <V> = -0.110253
   from energy: N_L = 0.975908, N_S = 0.024092
2p1/2: kappa = 1, N = 1, E = 0.951816, binding = 24.622 keV
   quadrature: N_L = 0.975908, N_S = 0.024092, <c alpha.p> = 0.110253, <V> = -0.110253
   from energy: N_L = 0.975908, N_S = 0.024092
2p3/2: kappa = -2, N = 0, E = 0.956451, binding = 22.254 keV
   quadrature: N_L = 0.978225, N_S = 0.021775, <c alpha.p> = 0.089082, <V> = -0.089082
   from energy: N_L = 0.978225, N_S = 0.021775
3s1/2: kappa = -1, N = 2, E = 0.979121, binding = 10.669 keV
   quadrature: N_L = 0.989561, N_S = 0.010439, <c alpha.p> = 0.046499, <V> = -0.046499
   from energy: N_L = 0.989561, N_S = 0.010439
3d5/2: kappa = -3, N = 0, E = 0.980883, binding = 9.769 keV
   quadrature: N_L = 0.990442, N_S = 0.009558, <c alpha.p> = 0.038606, <V> = -0.038606
   from energy: N_L = 0.990442, N_S = 0.009558
1s small norm against nuclear charge (N_S by quadrature)
Z = 1: E = 0.99997337 mc^2, N_S = 1.33130e-05, zeta^2/4 = 1.33128e-05, ratio = 1.00001
Z = 20: E = 0.98929240 mc^2, N_S = 5.35380e-03, zeta^2/4 = 5.32514e-03, ratio = 1.00538
Z = 40: E = 0.95645064 mc^2, N_S = 2.17747e-02, zeta^2/4 = 2.13005e-02, ratio = 1.02226
Z = 60: E = 0.89905235 mc^2, N_S = 5.04738e-02, zeta^2/4 = 4.79262e-02, ratio = 1.05316
Z = 80: E = 0.81190599 mc^2, N_S = 9.40470e-02, zeta^2/4 = 8.52022e-02, ratio = 1.10381
Z = 100: E = 0.68372981 mc^2, N_S = 1.58135e-01, zeta^2/4 = 1.33128e-01, ratio = 1.18784
Screened 1s, Z = 80, mu = 0.2 mc/hbar (energies in mc^2)
   E = 0.906269, <beta> = 0.831506, <V + r V'> = 0.074763
   E - <beta> = 0.074763
   true N_S = 0.084247, Coulomb rule would give 0.046866
no test failed
```
